# Strain Broadening of Donor Resonance in Germanium and the Cube-Axis Exception: verification in Python

```python
"""
Result under test: strain repopulation of the four <111> valleys of a shallow
donor in Ge shifts the resonance g factor, for unit field direction b, by
  dg = -(8/9) Dg (Xi_u/E_vo) (e_xy bx by + e_yz by bz + e_zx bz bx),
which vanishes on a cube axis, where only a shift quadratic in strain is left.
Dg = g_par - g_perp : g anisotropy of one valley
Xi_u : shear deformation potential (eV);  E_vo : singlet-triplet gap (eV)
e_ij : tensor strain components;  g0 = (g_par + 2 g_perp)/3
The reference side diagonalizes the full (valley x spin) Hamiltonian.
Material parameters are rough typical values for phosphorus donors in Ge.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

MU_B = const.physical_constants["Bohr magneton in eV/T"][0]
K_B = const.k / const.e
H_EV = const.h / const.e

g_par, g_perp = 0.9, 1.9
Xi_u, E_vo = 16.0, 2.8e-3
s_rms = 1.0e-6
frequency, temperature = 9.4e9, 2.0
Dg = g_par - g_perp
g0 = (g_par + 2 * g_perp) / 3

L_AXES = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / np.sqrt(3)
X_AXES = np.array([[1, 0, 0], [-1, 0, 0], [0, 1, 0],
                   [0, -1, 0], [0, 0, 1], [0, 0, -1]], dtype=float)
PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])


def unit(v):
    v = np.asarray(v, dtype=float)
    return v / np.linalg.norm(v)


def shear(xy, yz, zx):
    """Strain tensors, shape (M,3,3), from the three shear components."""
    xy, yz, zx = np.broadcast_arrays(*np.atleast_1d(xy, yz, zx))
    e = np.zeros((len(xy), 3, 3))
    e[:, 0, 1] = e[:, 1, 0] = xy
    e[:, 1, 2] = e[:, 2, 1] = yz
    e[:, 0, 2] = e[:, 2, 0] = zx
    return e


def valley_hamiltonian(strain, axes):
    """Equal valley-orbit coupling plus deformation-potential shifts (eV)."""
    n = len(axes)
    shifts = Xi_u * np.einsum("ia,mab,ib->mi", axes, strain, axes)
    return -E_vo / n * np.ones((n, n)) + shifts[:, :, None] * np.eye(n)


def g_numeric(strain, b, field, axes=L_AXES):
    """Splitting of the lowest spin doublet divided by mu_B * field."""
    n = len(axes)
    h_valley = valley_hamiltonian(strain, axes)
    h = np.einsum("mij,st->misjt", h_valley, np.eye(2)).astype(complex)
    for i, axis in enumerate(axes):
        g_valley = g_perp * np.eye(3) + Dg * np.outer(axis, axis)
        h[:, i, :, i, :] += 0.5 * MU_B * field * np.einsum(
            "a,ast->st", g_valley @ b, PAULI)
    levels = np.linalg.eigvalsh(h.reshape(-1, 2 * n, 2 * n))
    return (levels[:, 1] - levels[:, 0]) / (MU_B * field)


def dg_first_order(e, b):
    return -8 / 9 * Dg * Xi_u / E_vo * (
        e[:, 0, 1] * b[0] * b[1] + e[:, 1, 2] * b[1] * b[2]
        + e[:, 0, 2] * b[2] * b[0])


def rms(x):
    return np.sqrt(np.mean(np.square(x)))


zero = shear(0, 0, 0)
z_axis = unit([0, 0, 1])
low_field = 0.01   # tesla; keeps terms nonlinear in field negligible
B0 = H_EV * frequency / (g0 * MU_B)

# --- Unstrained donor: isotropic g, and singlet-triplet gap
for direction in ([0, 0, 1], [1, 1, 0], [1, 1, 1], [1, 2, 5]):
    assert abs(g_numeric(zero, unit(direction), low_field)[0] - g0) < 1e-6
valley_levels = np.linalg.eigvalsh(valley_hamiltonian(zero, L_AXES))[0]
assert np.allclose(valley_levels[1:] - valley_levels[0], E_vo, rtol=1e-10)

# --- Populations for a single shear component
e_single = shear(s_rms, 0, 0)
ground = np.linalg.eigh(valley_hamiltonian(e_single, L_AXES))[1][0, :, 0]
populations = ground ** 2
valley_shift = 2 / 3 * Xi_u * s_rms * np.array([1, -1, -1, 1])
dp_formula = -valley_shift / (2 * E_vo)
assert np.allclose(populations - 0.25, dp_formula,
                   atol=0.02 * abs(dp_formula[0]))
# Strain along cube axes must not repopulate the valleys
e_cube = np.diag([3.0, -1.0, 5.0])[None] * 1e-4
ground_cube = np.linalg.eigh(valley_hamiltonian(e_cube, L_AXES))[1][0, :, 0]
assert np.allclose(ground_cube ** 2, 0.25, atol=1e-10)

# --- Random shear strains: full diagonalization against the formulas
rng = np.random.default_rng(12)
samples = shear(*(s_rms * rng.standard_normal((3, 12000))))
kappa = 4 / 9 * Dg * Xi_u / E_vo
cube_std_formula = (kappa * s_rms) ** 2 / g0
tilt = np.radians(1.0)
directions = {"1 deg off [001]": np.array([np.sin(tilt), 0, np.cos(tilt)]),
              "[110]": unit([1, 1, 0]), "[112]": unit([1, 1, 2]),
              "[111]": unit([1, 1, 1])}
table = {}
for name, b in directions.items():
    dg_num = g_numeric(samples, b, low_field) - g_numeric(zero, b, low_field)
    geometry = np.sqrt((b[0] * b[1]) ** 2 + (b[1] * b[2]) ** 2
                       + (b[2] * b[0]) ** 2)
    rms_formula = 8 / 9 * abs(Dg) * Xi_u * s_rms / E_vo * geometry
    residual = rms(dg_num - dg_first_order(samples, b))
    # Allowance: relative second-order terms plus the quadratic axis tilt
    assert residual < 0.03 * rms_formula + 2 * cube_std_formula, name
    # Sampling error of an rms from 12000 draws is about 0.65 percent
    assert abs(rms(dg_num) / rms_formula - 1) < 0.03, name
    table[name] = (geometry, rms_formula, rms(dg_num))

dg_cube = g_numeric(samples, z_axis, low_field) - g_numeric(zero, z_axis, low_field)
dg_cube_formula = kappa ** 2 * (samples[:, 0, 2] ** 2
                                + samples[:, 1, 2] ** 2) / (2 * g0)
assert rms(dg_cube - dg_cube_formula) < 0.05 * rms(dg_cube_formula)
assert abs(np.std(dg_cube) / cube_std_formula - 1) < 0.06

# --- Scaling: doubling strain doubles dg on [111], quadruples it on [001]
e_test = shear(0.7e-6, 1.1e-6, 0.9e-6)
ratios = []
for b in (unit([1, 1, 1]), z_axis):
    base = g_numeric(zero, b, low_field)[0]
    ratios.append((g_numeric(2 * e_test, b, low_field)[0] - base)
                  / (g_numeric(e_test, b, low_field)[0] - base))
assert abs(ratios[0] - 2) < 0.06 and abs(ratios[1] - 4) < 0.2

# --- Strong strain empties three valleys: cube-axis g does move
g_one_valley = np.sqrt((g_par ** 2 + 2 * g_perp ** 2) / 3)
g_strong = g_numeric(shear(-1e-2, -1e-2, -1e-2), z_axis, low_field)[0]
assert abs(g_strong - g_one_valley) < 2e-3
assert abs(g_strong - g0) > 0.03

# --- Contrast: valleys moved to the cube axes lose the protection
e_zz = np.diag([0.0, 0.0, 1.0])[None] * s_rms
dg_contrast = (g_numeric(e_zz, z_axis, low_field, X_AXES)
               - g_numeric(zero, z_axis, low_field, X_AXES))[0]
dg_contrast_formula = -4 / 9 * Dg * Xi_u * s_rms / E_vo
assert abs(dg_contrast / dg_contrast_formula - 1) < 0.03

# --- Resonance field found numerically at fixed microwave frequency
b111 = unit([1, 1, 1])
e_equal = shear(s_rms, s_rms, s_rms)


def resonance_field(strain):
    return brentq(lambda f: g_numeric(strain, b111, f)[0] * MU_B * f
                  - H_EV * frequency, 0.8 * B0, 1.2 * B0, xtol=1e-12)


dB_numeric = resonance_field(e_equal) - resonance_field(zero)
dB_formula = -B0 * dg_first_order(e_equal, b111)[0] / g0
assert abs(dB_numeric / dB_formula - 1) < 0.03

# --- Sizes of neglected effects (rough estimates where inputs are rough)
boltzmann = 3 * np.exp(-E_vo / (K_B * temperature))
triplet_fraction = boltzmann / (1 + boltzmann)
nonlinear_001 = g_numeric(zero, z_axis, B0)[0] - g0
nonlinear_111 = g_numeric(zero, b111, B0)[0] - g0
mass_t, radius_t = 0.08, 6.4e-9
diamagnetic = const.e * B0 ** 2 * 2 * radius_t ** 2 / (8 * mass_t * const.m_e)
dg_diamagnetic = abs(Dg) * diamagnetic / (3 * E_vo)
band_potential, spin_orbit = 10.0, 0.2
dg_one_valley_effect = abs(Dg) * band_potential * s_rms / spin_orbit
abundance, spin_ge, moment_over_spin = 0.078, 4.5, 0.195
enhancement, radius_mean, atom_density = 500.0, 4.5e-9, 4.4e28
nuclear_magneton = const.physical_constants["nuclear magneton"][0]
nuclear_field = (2 * const.mu_0 / 3 * 2 / g0 * moment_over_spin
                 * nuclear_magneton * enhancement
                 * np.sqrt(abundance * spin_ge * (spin_ge + 1) / 3
                           * atom_density / (8 * np.pi * radius_mean ** 3)))

to_mT = 1e3 * B0 / g0
fwhm = 2 * np.sqrt(2 * np.log(2))
print("INPUTS (rough, phosphorus-like donor in Ge)")
print(f"g_par, g_perp = {g_par:.2f}, {g_perp:.2f}; Dg = {Dg:.2f}")
print(f"Xi_u = {Xi_u:.1f} eV; E_vo = {E_vo*1e3:.2f} meV")
print(f"rms of each shear strain = {s_rms:.1e}")
print(f"frequency = {frequency/1e9:.2f} GHz; temperature = {temperature:.1f} K")
print("UNSTRAINED DONOR")
print(f"g0 = {g0:.4f}; resonance field = {B0*1e3:.2f} mT")
print("ONE SHEAR e_xy EQUAL TO THE RMS VALUE")
print(f"valley shift magnitude = {abs(valley_shift[0])*1e6:.2f} micro-eV")
print("populations, valleys [111] [1-1-1] [-11-1] [-1-11]:")
print("  " + "  ".join(f"{p:.5f}" for p in populations))
print(f"population change, formula = {abs(dp_formula[0]):.5f}")
print(f"Xi_u*s/E_vo = {Xi_u*s_rms/E_vo:.5f}")
print(f"off-diagonal G_xy, formula = {-kappa*s_rms:.3e}")
print("RANDOM SHEAR: direction, geometry factor, rms dg formula,")
print("  rms dg diagonalized, rms dB (mT), Gaussian FWHM (mT)")
for name, (geo, form, num) in table.items():
    print(f"{name:16s} {geo:.4f} {form:.3e} {num:.3e} "
          f"{form*to_mT:.4f} {form*to_mT*fwhm:.4f}")
print("CUBE AXIS [001], QUADRATIC RESIDUE")
print(f"std dg: formula {cube_std_formula:.3e}, diagonalized {np.std(dg_cube):.3e}")
print(f"mean dg, diagonalized = {np.mean(dg_cube):.3e}")
print(f"std dB, formula = {cube_std_formula*to_mT*1e3:.3f} microtesla")
print(f"[111] rms dg / [001] std dg = {table['[111]'][1]/cube_std_formula:.0f}")
print(f"dg ratio on doubling strain: [111] {ratios[0]:.3f}, [001] {ratios[1]:.3f}")
print("LIMIT AND CONTRAST")
print(f"[001] g, one valley filled: formula {g_one_valley:.4f}, "
      f"diagonalized {g_strong:.4f}")
print(f"cube-axis valleys, e_zz = s, B on [001]: dg = {dg_contrast:.3e}")
print(f"  same, formula = {dg_contrast_formula:.3e}")
print("FIELD SHIFT ON [111], ALL THREE SHEARS = s")
print(f"solved {dB_numeric*1e3:.4f} mT; formula {dB_formula*1e3:.4f} mT")
print("NEGLECTED EFFECTS")
print(f"thermal triplet fraction = {triplet_fraction:.1e}")
print(f"nonlinear Zeeman dg: [001] {nonlinear_001:.1e}, [111] {nonlinear_111:.1e}")
print(f"diamagnetic valley shift (rough) = {diamagnetic*1e6:.1f} micro-eV")
print(f"  uniform dg on [111] from it (rough) = {dg_diamagnetic:.0e}")
print(f"one-valley strain dg (overestimate: spin-orbit splitting used as band gap) = {dg_one_valley_effect:.0e}")
print(f"  as a field = {dg_one_valley_effect*to_mT:.3f} mT")
print(f"Ge-73 nuclear rms field (underestimate: low contact enhancement, no valley interference) = {nuclear_field*1e3:.2f} mT")
print(f"  inputs: contact enhancement {enhancement:.0f}, "
      f"radius {radius_mean*1e9:.1f} nm")
print("ALL CHECKS PASSED")
```

Output:

```
INPUTS (rough, phosphorus-like donor in Ge)
g_par, g_perp = 0.90, 1.90; Dg = -1.00
Xi_u = 16.0 eV; E_vo = 2.80 meV
rms of each shear strain = 1.0e-06
frequency = 9.40 GHz; temperature = 2.0 K
UNSTRAINED DONOR
g0 = 1.5667; resonance field = 428.69 mT
ONE SHEAR e_xy EQUAL TO THE RMS VALUE
valley shift magnitude = 10.67 micro-eV
populations, valleys [111] [1-1-1] [-11-1] [-1-11]:
  0.24810  0.25190  0.25190  0.24810
population change, formula = 0.00190
Xi_u*s/E_vo = 0.00571
off-diagonal G_xy, formula = 2.540e-03
RANDOM SHEAR: direction, geometry factor, rms dg formula,
  rms dg diagonalized, rms dB (mT), Gaussian FWHM (mT)
1 deg off [001]  0.0174 8.863e-05 8.859e-05 0.0243 0.0571
[110]            0.5000 2.540e-03 2.540e-03 0.6949 1.6364
[112]            0.5000 2.540e-03 2.540e-03 0.6949 1.6364
[111]            0.5774 2.933e-03 2.926e-03 0.8024 1.8896
CUBE AXIS [001], QUADRATIC RESIDUE
std dg: formula 4.117e-06, diagonalized 4.081e-06
mean dg, diagonalized = 4.114e-06
std dB, formula = 1.127 microtesla
[111] rms dg / [001] std dg = 712
dg ratio on doubling strain: [111] 1.980, [001] 3.937
LIMIT AND CONTRAST
[001] g, one valley filled: formula 1.6361, diagonalized 1.6361
cube-axis valleys, e_zz = s, B on [001]: dg = 2.532e-03
  same, formula = 2.540e-03
FIELD SHIFT ON [111], ALL THREE SHEARS = s
solved -1.3696 mT; formula -1.3899 mT
NEGLECTED EFFECTS
thermal triplet fraction = 2.6e-07
nonlinear Zeeman dg: [001] -1.4e-05, [111] -5.5e-06
diamagnetic valley shift (rough) = 4.1 micro-eV
  uniform dg on [111] from it (rough) = 5e-04
one-valley strain dg (overestimate: spin-orbit splitting used as band gap) = 5e-05
  as a field = 0.014 mT
Ge-73 nuclear rms field (underestimate: low contact enhancement, no valley interference) = 0.06 mT
  inputs: contact enhancement 500, radius 4.5 nm
ALL CHECKS PASSED
```
